# Multilayer Thermal Impedance by a Tanh Recursion Without Matrix Overflow

An oxidized silicon wafer coated with aluminium is heated by a laser modulated at 1 MHz, and a second laser reads the surface temperature. Summed over in-plane wavenumbers, the calculated response is 4.03 K per milliwatt absorbed. When the same sum uses a direct product of transfer matrices in double precision, the result is not a number: 124 of the 600 wavenumbers have failed. Setting those terms to zero gives 3.76 K/mW, a plausible value that is 6.7 % too low. Yet at a wavenumber of 0.3 µm⁻¹ the two methods agree in all nine printed digits. A formula that is right there and useless a little higher up needs a diagnosis before it needs a cure.

## The model and the direct product

The layers are laterally uniform and obey Fourier's law with constant properties. A layer has thickness \(d\), in-plane conductivity \(k_r\), cross-plane conductivity \(k_z\) and heat capacity per volume \(C\). Depth \(z\) increases downwards. The temperature change \(\theta\) varies in time as \(e^{i\omega t}\) and along the surface as a plane wave of wavenumber \(k\). Each in-plane second derivative then brings a minus sign and the time derivative a factor \(i\omega\), so the heat equation becomes

\[
k_z\theta''=(k_rk^2+i\omega C)\,\theta ,\qquad f=-k_z\theta' ,
\]

where \(f\) is the downward heat flux. Define

\[
q=\sqrt{\frac{k_rk^2+i\omega C}{k_z}},\quad \mathrm{Re}\,q>0,\qquad Y=k_zq .
\]

The solution with values \(\theta_t,f_t\) at the top of the layer is \(\theta(z)=\theta_t\cosh qz-(f_t/Y)\sinh qz\): at \(z=0\) it equals \(\theta_t\), and its slope there is \(-f_tq/Y=-f_t/k_z\), as required. Evaluating it and its flux at \(z=d\) gives

\[
\begin{pmatrix}\theta_b\\ f_b\end{pmatrix}=
\begin{pmatrix}\cosh qd&-\sinh(qd)/Y\\-Y\sinh qd&\cosh qd\end{pmatrix}
\begin{pmatrix}\theta_t\\ f_t\end{pmatrix}.
\]

A contact resistance \(R\) below the layer passes the flux unchanged and lowers the temperature by \(Rf\), so its matrix has rows \((1,-R)\) and \((0,1)\). Multiplying all matrices from the top down gives a total with rows \((a,b)\) and \((c,e)\). The stack ends on an isothermal sink, where \(0=a\theta_t+bf_t\). The surface impedance, temperature per unit flux entering, is therefore

\[
Z=\frac{\theta_t}{f_t}=-\frac ba .
\]

## What fails, and what does not

Two faults are possible: loss of digits by subtraction, and numbers too large to store. Take subtraction first, at \(\omega=0\), where \(q\) is real. A single layer has \(a,e>0\) and \(b,c<0\). One further layer changes the first element to

\[
a'=a\cosh qd-\frac{\sinh qd}{Y}\,c ,
\]

and since \(c<0\) this is a sum of positive terms. The other three elements, and the contacts, work the same way. Nothing cancels. For \(\omega>0\) the terms are complex and this sign argument no longer suffices, so the question was put to 80 random five-layer anisotropic stacks, using a 40-digit product as reference. In the 48 stacks whose largest element stayed safely within range, the direct result was wrong by at most \(6.3\times10^{-16}\) of its value.

This holds for the ratio \(-b/a\). It does not hold for a buried temperature computed as \(a\theta_t+bf_t\). Below a thick layer's surface \(f_t=Y\theta_t\), and the expression becomes \(\theta_t(\cosh qd-\sinh qd)=\theta_te^{-qd}\): a tiny difference of two terms of size \(e^{qd}/2\). That is a separate problem from the one here.

What remains is size. In the example the silicon is 775 µm thick. At \(k=2.0\) µm⁻¹ and 1 MHz it has \(qd=1550.06+13.85i\), and the hyperbolic functions are of order \(e^{1550}\). The logarithm of the largest double-precision number is 709.78. Both parts of the complex \(\cosh qd\) become infinite, the next complex multiplication subtracts infinities, and the outcome is undefined. The true impedance at this wavenumber is an ordinary 15.7 m²K/GW, where 1 m²K/GW is \(10^{-9}\) m²K/W.

The point of failure can be predicted. For thick silicon, both functions approach \(e^{qd}/2\), and the largest element is the one that turns temperature into flux, of order \(\tfrac12Ye^{qd}\). At 1 MHz the direct product works up to \(k=0.890\) µm⁻¹. There the real parts of \(qd\), summed over the layers, are 691.1, while the logarithm of the largest element is 709.78, which is the machine limit. The gap of 18.7 is mostly the factor \(Y/2\): with \(|q|\approx8.9\times10^5\) m⁻¹,

\[
\ln\frac{|Y|}{2}\approx\ln\frac{145\times8.9\times10^{5}}{2}\approx18.0 ,
\]

and the remaining 0.7 comes from the upper layers. Because \(Y\) carries a unit, the failure point depends slightly on the units chosen.

It also depends on the whole stack and not on any one layer. Cut the silicon into two equal halves and take \(k=1.2\) µm⁻¹. Each half has \(\mathrm{Re}\,qd\approx465\) and a finite \(\cosh qd\), but the product still fails. Thinner computational layers do not help.

A wide beam would not remove the difficulty at every frequency. At \(k=0\), \(\mathrm{Re}\,qd=d/\delta\), with penetration depth \(\delta=\sqrt{2k_z/(\omega C)}\). At 1 MHz, \(\delta=5.29\) µm in silicon and \(d/\delta\approx147\), which is safe. Since \(d/\delta\) grows as the square root of frequency, it reaches 690 near \((690/147)^2\approx22\) MHz, and from about there even one-dimensional heat flow overflows.

## Removing the growing factor

The quantity wanted is a ratio, so the common exponential should be removed before it is formed. Suppose the impedance just below a layer, \(Z_b=\theta_b/f_b\), is already known. Put the two rows of the layer matrix into \(\theta_b=Z_bf_b\):

\[
\theta_t\cosh qd-\frac{f_t}{Y}\sinh qd=Z_b\left(-Y\theta_t\sinh qd+f_t\cosh qd\right).
\]

Collect \(\theta_t\) on the left and \(f_t\) on the right:

\[
\theta_t\left(\cosh qd+YZ_b\sinh qd\right)=f_t\left(Z_b\cosh qd+\frac{\sinh qd}{Y}\right).
\]

Both brackets contain the same large factor \(\cosh qd\). It is not zero, because the zeros of \(\cosh\) lie on the imaginary axis and \(\mathrm{Re}\,qd>0\). Dividing by it and writing \(t=\tanh qd\),

\[
Z_t=\frac{Z_b+t/Y}{1+YZ_bt}.
\]

This fixes the direction of the calculation. The boundary condition known in advance is at the bottom, so start with \(Z=0\) at the sink. For each layer, from the lowest up, first add the contact resistance beneath it, \(Z\leftarrow Z+R\), then apply the formula. The last value is the surface impedance.

The division has to be done in the algebra and not left to the machine. For the silicon layer at \(k=2.0\) µm⁻¹, the computed quotient \(\sinh(qd)/\cosh(qd)\) is not finite. A sound tanh routine returns 1. One form without growing terms is

\[
\tanh qd=\frac{1-e^{-2qd}}{1+e^{-2qd}},
\]

though for very thin layers its numerator subtracts nearly equal numbers, and a library tanh is better.

Tanh is not the only remedy. One may write each layer matrix as \(e^{qd}\) times a matrix with elements built from \((1\pm e^{-2qd})/2\), and discard the scalar \(e^{qd}\), which cancels in \(-b/a\). On the same 80 stacks this scaled product agreed with the 40-digit values to better than \(10^{-9}\) of their size. The scaling removes only the factors \(e^{qd}\), not the growth that comes from mismatched \(Y\) and from contacts, so with many layers it can still overflow: at \(k=2.0\) µm⁻¹ and 1 MHz it does so after about 175 periods of 1 µm copper (400 W/(m K), 3.45 MJ/(m³K)) on 1 µm of the oxide used here, with no contacts or with 10 m²K/GW at each interface, while the recursion remains accurate at 200 periods. The recursion also has the advantage of carrying one number with a physical meaning in place of four.

## Could the new formula fail elsewhere?

Two dangers need to be excluded: a large \(t\) and a vanishing denominator.

For \(\omega\ge0\) the quantity under the root in \(q\) has a phase between 0 and 90°, so \(q\) has a phase between 0 and 45°. Write \(qd=x+iy\) with \(0\le y\le x\). From \(|\sinh qd|^2=(\cosh2x-\cos2y)/2\) and \(|\cosh qd|^2=(\cosh2x+\cos2y)/2\),

\[
|t|^2=\frac{1-\rho}{1+\rho},\qquad \rho=\frac{\cos2y}{\cosh2x}.
\]

This is largest where \(\rho\) is most negative. For a given \(y\) with \(\cos2y<0\), that means the smallest allowed \(x\), which is \(x=y\). With \(u=2x=2y\), setting the derivative of \(\cos u/\cosh u\) to zero gives \(\sin u\cosh u+\cos u\sinh u=0\), or \(\tan u=-\tanh u\). The first positive root is \(u=2.365\); later ones have a much larger \(\cosh u\) and a smaller effect. Hence \(|t|\le1.143\). The value can exceed 1, but not by much.

For the denominator, consider how \(\theta^*f\) changes with depth. The heat equation gives \(f'=-(k_rk^2+i\omega C)\theta\), and \(\theta'^*f=-k_z|\theta'|^2\), so integration over the layer yields

\[
\theta_t^*f_t-\theta_b^*f_b=\int_0^d\left[k_z|\theta'|^2+(k_rk^2+i\omega C)|\theta|^2\right]dz .
\]

If \(1+YZ_bt\) were zero, the collected equation above would allow a nonzero \(\theta_t\) with \(f_t=0\). (Its two brackets cannot vanish together, since the layer matrix has determinant 1.) The real part of the left side would then be \(-\mathrm{Re}(Z_b)|f_b|^2\), which is not positive if \(\mathrm{Re}\,Z_b\ge0\), while the right side has a positive real part. This is a contradiction.

The needed condition on \(Z_b\) is supplied by the same identity. Since \(\theta^*f=Z^*|f|^2\), it shows that a layer above a base with \(\mathrm{Re}\,Z_b\ge0\) and \(\mathrm{Im}\,Z_b\le0\) has \(\mathrm{Re}\,Z_t>0\) and, for \(\omega>0\), \(\mathrm{Im}\,Z_t<0\). The sink has \(Z=0\), and a contact adds a real positive number, so the condition passes up the stack. Physically, the part of the flux in phase with the surface temperature points into the stack, and for \(\omega>0\) the temperature lags the flux.

The identity also bounds the denominator from below. With \(f_b=0\) the layer matrix gives \(f_t=Yt\,\theta_t\), so \(Yt|\theta_t|^2\) equals the integral and \(Yt\) has a phase between 0 and 90°. Since \(Z_b\) has a phase between \(-90°\) and 0, the product \(YZ_bt\) has a non-negative real part, and \(\mathrm{Re}(1+YZ_bt)\ge1\). The accuracy reached in double precision was checked numerically as well. Over all 80 random stacks, including 32 in which the direct product overflowed, the recursion differed from the 40-digit result by at most \(4.3\times10^{-16}\) of its value. Those references use the same layer matrices. A finite-volume solution of the heat equation, which contains no hyperbolic functions, tests the matrices too. For the example stack at \((k,f)\) = (0, 10 kHz), (0.3 µm⁻¹, 1 MHz) and (2.0 µm⁻¹, 10 MHz), the relative difference was at most \(1.8\times10^{-7}\).

## What the recursion forgets

Rounding errors made low in the stack are carried upwards, so their growth matters. Differentiate the formula with respect to \(Z_b\), with \(D=1+YZ_bt\):

\[
\frac{dZ_t}{dZ_b}=\frac{D-Yt(Z_b+t/Y)}{D^2}=\frac{1-t^2}{D^2}
=\frac{1}{(\cosh qd+YZ_b\sinh qd)^2},
\]

where the last step uses \(1-t^2=1/\cosh^2qd\). For a thick layer this tends to \(4e^{-2qd}/(1+YZ_b)^2\). The exponential that destroyed the direct product now appears squared in a denominator and suppresses errors from below. For any thickness \(|D|\ge1\), and \(|\cosh qd|^2=(\cosh2x+\cos2y)/2\ge(\cosh2y+\cos2y)/2\ge1\) for \(y\le x\), so the derivative never exceeds 1 in magnitude.

The same factor limits what can be measured. Across the silicon at \(k=0.3\) µm⁻¹ and 1 MHz the derivative has magnitude \(10^{-222}\). No measurement at that wavenumber and frequency can sense the contact between wafer and chuck.

Two limits show how the formula adapts. For a thick layer \(t\to1\), and

\[
Z_t\to\frac{Z_b+1/Y}{1+YZ_b}=\frac1Y ,
\]

the impedance of a half-space, whatever lies beneath. One could replace the wafer by a half-space by hand, but the replacement fails when \(k\) and \(\omega\) are both small and heat reaches the chuck. For the 3 µm spots of this example those wavenumbers carry little weight, and the replacement changes the beam-averaged response by less than 0.03 % even in the steady state; it matters for wide beams at low frequency. The recursion makes the transition without a switch.

For a thin layer \(t\approx qd\), so \(t/Y\approx d/k_z\) and \(Yt\approx k_zq^2d=(k_rk^2+i\omega C)d\). Then

\[
Z_t\approx\frac{Z_b+d/k_z}{1+(k_rk^2+i\omega C)\,d\,Z_b}.
\]

The layer adds a series resistance and, in parallel with what lies below, a path for lateral conduction and heat storage. At \(k=\omega=0\), where \(Y=0\) and the original formula is undefined, this limit gives \(Z_b+d/k_z\), which must be coded separately if that point is needed.

## One wavenumber, layer by layer

Take \(k=2.0\) µm⁻¹ at 1 MHz, where the direct product fails. All impedances are in m²K/GW.

The silicon stands on a contact of 100 000. With \(t=1\) to all printed digits, that number is forgotten. What remains is \(1/Y\) with \(Y=145\,q\) and \(q=qd/d=(2.000+0.018i)\times10^6\) m⁻¹, giving \(Z=3.448-0.031i\).

The contact under the oxide adds 10, so \(Z_b=13.448-0.031i\). The oxide has \(t=0.714+0.263i\) and \(Y=(3.37+2.01i)\times10^6\) W/(m²K). Then \(t/Y=190.5-36.0i\), the numerator is \(204.0-36.0i\), and the denominator is \(1.025+0.031i\). Their quotient is \(197.7-41.1i\).

The next contact brings this to \(207.7-41.1i\). The aluminium then lowers it to \(15.7-0.6i\). The thin-layer formula shows why: lateral conduction in the film offers the admittance \(k_rk^2d=150\times4\times10^{12}\times10^{-7}=6\times10^7\) W/(m²K), an impedance of about 17 in parallel with about 208. At this short wavelength the heat runs sideways in the metal from hot to cold stripes and hardly enters the oxide.

## From wavenumbers to the measured signal

Let the pump and probe be concentric Gaussian beams with \(1/e^2\) radii \(w_0\) and \(w_1\). A normalized profile \(2e^{-2r^2/w^2}/(\pi w^2)\) has the Fourier transform \(e^{-k^2w^2/8}\). The pump transform multiplies \(Z\) to give the surface temperature, and averaging with the probe brings in the second transform. With \(d^2k=2\pi k\,dk\) and the Fourier factor \(1/(2\pi)^2\), the response per absorbed power is

\[
H=\frac1{2\pi}\int_0^\infty k\,Z(k,\omega)\,e^{-k^2W^2/8}\,dk,\qquad W^2=w_0^2+w_1^2 .
\]

Both radii are 3 µm here, so \(W^2=18\) µm². The share of the weight \(k\,e^{-k^2W^2/8}\) above the failure point \(k=0.890\) µm⁻¹ is \(e^{-0.890^2\times18/8}=0.17\). The lost terms are therefore not a negligible tail. They cost 6.7 % of the amplitude and not 17 % because \(Z\) is smaller at high \(k\). The phase shifts by \(-1.0°\), and the sign is understandable: \(Z\) lags by 27° at \(k=0.3\) µm⁻¹ but by only 2° at 2.0 µm⁻¹, so dropping the high wavenumbers removes the terms with little lag. The size of the loss depends on where the cut falls between quadrature nodes: with 600 nodes it matches a cut placed exactly at the failure point, while other counts from 200 to 900 give between about 5.7 and 7.8 %, the spread narrowing as the count grows.

With the recursion, the response is 4.57, 4.03 and 1.33 K/mW at 0.1, 1 and 10 MHz, with phases of \(-3.0°\), \(-21.1°\) and \(-59.1°\).

The low-frequency size can be understood by hand. Treat the aluminium as a thin film on a fixed resistance, the oxide plus its two contacts: \(10+300/1.35+10=242\) m²K/GW, or \(G=4.13\times10^6\) W/(m²K). Neglect the silicon, lateral flow in the oxide and heat storage. Then \(Z=1/(G+k_rdk^2)\), and with \(v=k^2W^2/8\),

\[
H=\frac{2}{\pi W^2}\int_0^\infty\frac{e^{-v}\,dv}{G+sv},\qquad s=\frac{8k_rd}{W^2}=6.67\times10^6\ \mathrm{W/(m^2K)} .
\]

The integral equals \(e^{g}E_1(g)/s\), where \(g=G/s=0.62\) and \(E_1\) is the exponential integral. This gives 4.3 K/mW, against 4.65 K/mW from the full steady calculation. Since \(s\) exceeds \(G\), spreading in the film is as important as conduction through the oxide.

## Beside a real measurement

The example is set in the regime of frequency-domain thermoreflectance on an oxidized silicon wafer near room temperature. The properties are rough typical values, and contact resistances in particular vary with preparation. The following changes are relative to the 1 MHz response, with everything else held fixed.

The assumption most clearly broken in silicon is Fourier's law: many heat-carrying phonons travel distances comparable with the spot size and the 5.3 µm penetration depth. An assumed 30 % cut in silicon conductivity, a crude stand-in for this, changes the amplitude by +0.25 % and the phase by \(-0.55°\). The effect is small because the oxide and the metal film dominate, and because at 1 MHz the change, about 1 % of the complex response, falls mostly in the phase; at 0.1 MHz the same cut raises the amplitude by 2.1 %. The film matters far more. A 20 % lower in-plane conductivity of the aluminium raises the amplitude by 8.2 %; the hand estimate above gives about 9 %. This conductivity should be measured on the actual film if amplitudes are to be interpreted in this geometry.

Geometry and the oxide matter at a similar level: both spot radii larger by 5 % lower the amplitude by 6.0 %, and a 10 % lower oxide conductivity raises it by 4.3 %. The neglected effects listed next are smaller. One milliwatt of steady absorbed power warms the centre of the spot by 6.8 K and the surface as averaged by the probe by 4.7 K; if the oxide conducts 0.1 % better per kelvin, the amplitude falls by 0.2 %. Releasing the heat 10 nm inside the aluminium changes it by 0.05 %, and a convective loss coefficient of 10 W/(m²K) by about one part in a million. That coefficient understates the loss to air at this frequency and spot size, where conduction dominates: a half-space of air has an admittance \(k_zq\) of about \(1.4\times10^4\) W/(m²K) and lowers the amplitude by about 0.2 %. Patterned metal lines break the assumption of lateral uniformity, and their effect is not estimated here.

The 6.7 % left out by discarding failed wavenumbers is thus larger than every amplitude change estimated in this section except that from the film conductivity. In phase, its \(-1.0°\) is about equal to the shifts from the lower aluminium conductivity (\(-1.0°\)) and the lower oxide conductivity (\(-1.1°\)). A fit to amplitude alone could absorb it as too low a conductivity of the aluminium, since the calculated amplitude is too small and a lower conductivity raises it. Further values are in the numerical output below.

## Numbers as computed

```
INPUT (rough typical values near 300 K)
Al: d 100 nm, k 150 W/(m K), C 2.40 MJ/(m3 K), R below 10 m2K/GW
SiO2: d 300 nm, k 1.35 W/(m K), C 1.60 MJ/(m3 K), R below 10 m2K/GW
Si: d 775000 nm, k 145 W/(m K), C 1.65 MJ/(m3 K), R below 100000 m2K/GW
pump and probe 1/e2 radius: 3.0 um
main frequency: 1.0 MHz
RECURSION at k = 2.0 /um, Z in m2K/GW
Si: qd 1550.0619+13.8522i, tanh 1.00000+0.00000i
   Z below 100000.000+0.000i, Z top 3.448-0.031i
SiO2: qd 0.7486+0.4476i, tanh 0.71429+0.26261i
   Z below 13.448-0.031i, Z top 197.687-41.131i
Al: qd 0.2000+0.0025i, tanh 0.19739+0.00242i
   Z below 207.687-41.131i, Z top 15.689-0.577i
40-digit product Z: 15.689-0.577i m2K/GW
ln of its largest element (SI): 1571.7
double-precision product Z: (nan+nanj)
CHECK at k = 0.3 /um, Z in m2K/GW
recursion: 151.847140-75.789399i
direct product: 151.847140-75.789399i
log10 |dZtop/dZbelow| across Si: -222.3
OVERFLOW of the direct product at the main frequency
largest working k: 0.8899 /um
sum of Re(qd) there: 691.08
ln of largest element there (SI): 709.78
ln of largest double: 709.78
ACCURACY
recursion vs finite volumes, max rel. error: 1.8e-07
recursion vs 40 digits, max rel. error: 4.3e-16
direct before overflow, max rel. error: 6.3e-16
random stacks safe / overflowing: 48 / 32
largest |tanh(qd)| possible: 1.1430
   reached at Re(qd) = Im(qd): 1.1825
MEASURED RESPONSE per absorbed power
0.1 MHz: 4.5737 K/mW, phase -3.004 deg
1.0 MHz: 4.0273 K/mW, phase -21.099 deg
10.0 MHz: 1.3325 K/mW, phase -59.052 deg
failed nodes of direct product: 124 of 600
integral with direct product: (nan+nanj)
failed nodes dropped: 3.7587 K/mW
   change against recursion: -6.670 %, -1.038 deg
NEGLECTED EFFECTS at the main frequency (amplitude, phase)
penetration depth in Si: 5.29 um
Si conductivity cut by 30 %: +0.251 %, -0.549 deg
steady rise at 1 mW absorbed: 4.65 K
oxide k up 0.1 % per K of rise: -0.190 %, +0.046 deg
heat released 10 nm deep in Al: -0.053 %, -0.012 deg
Al in-plane k lower by 20 %: +8.161 %, -0.956 deg
air loss 10 W/(m2 K), rel. change: 1.3e-06
```
